**Robust and simple density fitting compared for LiF**

The program tests that Dunlap's estimate $R=(\tilde\rho|\sigma)+(\rho|\tilde\sigma)-(\tilde\rho|\tilde\sigma)$ has the error $(\rho-\tilde\rho|\sigma-\tilde\sigma)$, where $\rho$ and $\sigma$ are charge densities, tildes mark their fits and $(\cdot|\cdot)$ is the Coulomb repulsion. It uses core and valence densities from a restricted Hartree–Fock calculation and compares five kinds of fit. For each fit it asserts that the error obtained from analytic integrals agrees with the repulsion of the residuals on a real-space grid, within one per cent of the error itself for the valence self-repulsion and within one per cent of the Cauchy–Schwarz bound, which is larger than the error, for the core–valence integral. It also asserts that $R$ equals the simple estimate $S=(\tilde\rho|\tilde\sigma)$ for unconstrained Coulomb fits in one auxiliary space, and that the two differ for the core–valence integral in the other four cases. Further assertions cover the charge-constraint formula, the Cauchy–Schwarz bound and the second-order response of $R$ when a Coulomb fit is displaced. In the overlap metric, the output shows a valence self-repulsion error of about −17.6 millihartree for $S$ and 0.096 millihartree for $R$. It also shows a negative eigenvalue of the robust integral matrix in that metric, so an error bilinear in the residuals does not ensure positivity: for some combination of orbital products the residual repels itself more strongly than the unfitted combination does.

## Numerical check

```python
"""Robust density fitting of Coulomb repulsion integrals, tested on LiF.

Result under test, for any fitted densities rho~ and sigma~:
    (rho|sigma) - R = (rho - rho~ | sigma - sigma~),
    R = (rho~|sigma) + (rho|sigma~) - (rho~|sigma~)      robust estimate
    S = (rho~|sigma~)                                    simple estimate
R = S for unconstrained Coulomb-metric fits in one common auxiliary space.
(f|g) is the Coulomb repulsion of f and g; errors are true minus estimate.
core, val: densities of the 2 lowest and the 4 other occupied orbitals.
Atomic units throughout: lengths in bohr, energies in hartree (Eh).
"""
import numpy as np
import sympy as sp
from scipy import constants
from pyscf import gto, scf, dft, df

# Uniqueness of the robust combination: no term linear in a residual.
a, b, c = sp.symbols("a b c")
full, left, right, both = sp.symbols("full left right both")
# full=(r|s), left=(dr|s), right=(r|ds), both=(dr|ds)
trial = sp.expand(a * (full - left) + b * (full - right)
                  + c * (full - left - right + both))
weights = sp.solve([trial.coeff(full) - 1, trial.coeff(left),
                    trial.coeff(right)], [a, b, c], dict=True)
assert weights == [{a: 1, b: 1, c: -1}]

# Molecule, orbitals and the two target densities.
distance = 3.0
geometry = [["Li", (0, 0, 0)], ["F", (0, 0, distance)]]
mol = gto.M(atom=geometry, unit="Bohr", basis="def2-svp", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
orbitals = mf.mo_coeff
dm = {"core": 2 * orbitals[:, :2] @ orbitals[:, :2].T,
      "val": 2 * orbitals[:, 2:6] @ orbitals[:, 2:6].T}
electrons = {k: np.sum(d * mol.intor("int1e_ovlp")) for k, d in dm.items()}

# Even-tempered auxiliary functions: smallest exponent times ratio**k.
ratio = 3.0
smallest = {"Li": 0.1, "F": 0.2}
counts = {"Li": (8, 4, 3), "F": (10, 5, 5)}  # numbers of s, p, d exponents
aux_basis = {atom: [[l, [smallest[atom] * ratio**k, 1.0]]
                    for l, number in enumerate(counts[atom])
                    for k in range(number)] for atom in counts}
auxmol = gto.M(atom=geometry, unit="Bohr", basis=aux_basis, verbose=0)
joint = gto.conc_mol(mol, auxmol)
nao, naux = mol.nao_nr(), auxmol.nao_nr()
nb, nt = mol.nbas, mol.nbas + auxmol.nbas


def metric_integrals(two_index, three_index):
    """Return <P|g|Q> and <orbital pair|g|P> for the chosen kernel g."""
    square = joint.intor(two_index, shls_slice=(nb, nt, nb, nt))
    pairs = joint.intor(three_index, shls_slice=(0, nb, 0, nb, nb, nt))
    return square, pairs.reshape(nao * nao, naux)


G, B = metric_integrals("int2c2e", "int3c2e")
S_aux, T = metric_integrals("int1e_ovlp", "int3c1e")
omega = 1.0
with joint.with_range_coulomb(omega):
    G_long, B_long = metric_integrals("int2c2e", "int3c2e")
G_short, B_short = G - G_long, B - B_long
for matrix in (G, S_aux, G_short):
    assert np.linalg.eigvalsh(matrix)[0] > 0

eri = mol.intor("int2e").reshape(nao * nao, nao * nao)
flat = {k: d.ravel() for k, d in dm.items()}
proj = {k: v @ B for k, v in flat.items()}  # (P|target)


def exact(x, y):
    return flat[x] @ eri @ flat[y]


# Charges of the auxiliary functions; only s functions carry charge.
q = np.zeros(naux)
for shell in range(auxmol.nbas):
    if auxmol.bas_angular(shell) == 0:
        z = auxmol.bas_exp(shell)[0]
        q[auxmol.ao_loc_nr()[shell]] = (2*z/np.pi)**0.75 * (np.pi/z)**1.5

fits = {
    "overlap": {k: np.linalg.solve(S_aux, v @ T) for k, v in flat.items()},
    "short-range": {k: np.linalg.solve(G_short, v @ B_short)
                    for k, v in flat.items()},
    "Coulomb": {k: np.linalg.solve(G, proj[k]) for k in flat}}
Gq = np.linalg.solve(G, q)
multiplier = {k: (electrons[k] - q @ fits["Coulomb"][k]) / (q @ Gq)
              for k in flat}
fits["Coul+charge"] = {k: fits["Coulomb"][k] + multiplier[k] * Gq
                       for k in flat}
start, stop = auxmol.aoslice_by_atom()[1, 2:4]
only_F = np.zeros(naux)
only_F[start:stop] = np.linalg.solve(G[start:stop, start:stop],
                                     proj["val"][start:stop])
fits["Coul+domain"] = {"core": fits["Coulomb"]["core"], "val": only_F}


def estimates(fit, x, y):
    """Simple and robust estimates of (x|y)."""
    simple = fit[x] @ G @ fit[y]
    return simple, fit[x] @ proj[y] + proj[x] @ fit[y] - simple


# Real-space grid: densities and their electrostatic potentials.
grid = dft.gen_grid.Grids(mol)
grid.atom_grid = {"Li": (70, 194), "F": (70, 194)}
grid.prune = None
grid.build()
points, w = grid.coords, grid.weights
ao = mol.eval_gto("GTOval_sph", points)
aux_value = auxmol.eval_gto("GTOval_sph", points).T
density = {k: np.sum((ao @ d) * ao, axis=1) for k, d in dm.items()}
potential = {k: np.zeros(len(w)) for k in dm}
aux_potential = np.zeros((naux, len(w)))
for i in range(0, len(w), 2000):
    part = slice(i, min(i + 2000, len(w)))
    probes = gto.fakemol_for_charges(points[part])
    pair_pot = df.incore.aux_e2(mol, probes, "int3c2e", aosym="s1")
    pair_pot = pair_pot.reshape(nao * nao, -1)
    for k in dm:
        potential[k][part] = flat[k] @ pair_pot
    aux_potential[:, part] = gto.intor_cross("int2c2e", auxmol, probes)
assert np.max(np.abs(aux_value @ w - q)) < 5e-3  # quadrature error


def residual_repulsion(fit, x, y):
    """(residual of x | residual of y) by quadrature on the grid."""
    rest = density[x] - fit[x] @ aux_value
    rest_potential = potential[y] - fit[y] @ aux_potential
    return np.sum(w * rest * rest_potential)


print(f"Li-F distance: {distance:.1f} bohr")
print(f"RHF/def2-SVP total energy: {mf.e_tot:.6f} Eh")
print(f"orbital functions: {nao}, auxiliary functions: {naux}")
print(f"auxiliary exponent ratio: {ratio:.1f}")
for atom in counts:
    print(f"{atom} smallest auxiliary exponent: {smallest[atom]:.1f} bohr^-2;"
          f" s,p,d counts: {counts[atom]}")
print(f"short-range metric erfc(omega r)/r, omega: {omega:.1f} bohr^-1")
print(f"grid points: {len(w)}")
for k in dm:
    print(f"electrons in {k}: {electrons[k]:.6f}")
print(f"unfitted (core|val): {exact('core', 'val'):.8f} Eh")
print(f"unfitted (val|val): {exact('val', 'val'):.8f} Eh")

print("errors in Eh: simple, robust, residual repulsion on grid")
errors = {}
for name, fit in fits.items():
    for x, y in (("core", "core"), ("core", "val"), ("val", "val")):
        simple, robust = estimates(fit, x, y)
        errors[name, x, y] = (exact(x, y) - simple, exact(x, y) - robust)
    self_core = errors[name, "core", "core"][1]
    self_val = errors[name, "val", "val"][1]
    assert self_core > 0 and self_val > 0
    bound = np.sqrt(self_core * self_val)
    assert abs(errors[name, "core", "val"][1]) <= bound
    for x, y, scale in (("core", "val", bound), ("val", "val", self_val)):
        simple_error, robust_error = errors[name, x, y]
        on_grid = residual_repulsion(fit, x, y)
        # one per cent of the natural scale allows for the finite grid
        assert abs(on_grid - robust_error) < 0.01 * scale
        print(f"{name} ({x}|{y}): {simple_error:.4e}, "
              f"{robust_error:.4e}, {on_grid:.4e}")
    print(f"{name} Cauchy-Schwarz bound (core|val): {bound:.4e} Eh")

# Collapse, its failure, and the minimum property of the Coulomb fit.
for x, y in (("core", "val"), ("val", "val")):
    simple_error, robust_error = errors["Coulomb", x, y]
    assert abs(simple_error - robust_error) < 1e-9
for name in ("overlap", "short-range", "Coul+charge", "Coul+domain"):
    simple_error, robust_error = errors[name, "core", "val"]
    assert abs(simple_error - robust_error) > 1e-7
    assert errors[name, "val", "val"][1] >= errors["Coulomb", "val", "val"][1]
simple, robust = estimates(fits["Coul+charge"], "core", "val")
predicted = -(multiplier["core"] * electrons["val"]
              + multiplier["val"] * electrons["core"])
assert abs(robust - simple - predicted) < 1e-9
print(f"charge constraint, R-S (core|val): {robust - simple:.4e} Eh")
print(f"same from multipliers: {predicted:.4e} Eh")
for k in dm:
    print(f"multiplier for {k}: {multiplier[k]:.4e} Eh per electron")
for name in ("overlap", "Coulomb"):
    print(f"{name} fitted valence charge: {q @ fits[name]['val']:.6f} electrons")

# Orthogonality of the valence residual to the auxiliary space, on the grid.
largest = {}
for name in ("overlap", "Coulomb"):
    rest_potential = potential["val"] - fits[name]["val"] @ aux_potential
    largest[name] = np.max(np.abs(aux_value @ (w * rest_potential)))
    print(f"{name} largest |(P|residual)| on grid: {largest[name]:.2e} a.u.")
assert largest["Coulomb"] < 0.05 * largest["overlap"]

# Every orbital pair at once.
C = np.linalg.solve(S_aux, T.T)
robust_all = B @ C + (B @ C).T - C.T @ G @ C
lowest_error = np.linalg.eigvalsh(eri - robust_all)[0]
assert lowest_error > -1e-8  # zero up to rounding
lowest_robust = np.linalg.eigvalsh(robust_all)[0]
print(f"overlap, lowest eigenvalue of robust matrix: {lowest_robust:.4e} Eh")
C = np.linalg.solve(G, B.T)
collapse = np.max(np.abs(B @ C + (B @ C).T - 2 * C.T @ G @ C))
assert collapse < 1e-8
print(f"Coulomb, largest |R-S| over all pairs: {collapse:.1e} Eh")

# Stationarity: move the valence fit from Coulomb towards overlap by t.
step = fits["overlap"]["val"] - fits["Coulomb"]["val"]
origin = np.array(estimates(fits["Coulomb"], "val", "val"))
shift = {}
for t in (0.2, 0.1):
    moved = {"val": fits["Coulomb"]["val"] + t * step}
    shift[t] = np.array(estimates(moved, "val", "val")) - origin
    print(f"t={t}: change of S {shift[t][0]:.4e} Eh, R {shift[t][1]:.4e} Eh")
growth = shift[0.2] / shift[0.1]
assert abs(growth[0] - 2) < 0.3 and abs(growth[1] - 4) < 0.01
print(f"growth on doubling t: S {growth[0]:.4f}, R {growth[1]:.4f}")

to_kj = (constants.physical_constants["Hartree energy"][0]
         * constants.N_A / 1000)
for label, value in zip(("simple", "robust"), errors["overlap", "val", "val"]):
    print(f"overlap {label} error (val|val): {value * to_kj:.4f} kJ/mol")
print("all good")
```

Printed output:

```
Li-F distance: 3.0 bohr
RHF/def2-SVP total energy: -106.848386 Eh
orbital functions: 23, auxiliary functions: 85
auxiliary exponent ratio: 3.0
Li smallest auxiliary exponent: 0.1 bohr^-2; s,p,d counts: (8, 4, 3)
F smallest auxiliary exponent: 0.2 bohr^-2; s,p,d counts: (10, 5, 5)
short-range metric erfc(omega r)/r, omega: 1.0 bohr^-1
grid points: 27160
electrons in core: 4.000000
electrons in val: 8.000000
unfitted (core|val): 24.42448103 Eh
unfitted (val|val): 51.41550433 Eh
errors in Eh: simple, robust, residual repulsion on grid
overlap (core|val): 9.1201e-03, -6.1557e-06, -6.4937e-06
overlap (val|val): -1.7565e-02, 9.6201e-05, 9.6322e-05
overlap Cauchy-Schwarz bound (core|val): 9.4259e-05 Eh
short-range (core|val): -8.0496e-04, 6.8401e-06, 6.6928e-06
short-range (val|val): -1.4591e-02, 8.7552e-05, 8.7833e-05
short-range Cauchy-Schwarz bound (core|val): 5.6796e-05 Eh
Coulomb (core|val): 9.4155e-06, 9.4155e-06, 9.2842e-06
Coulomb (val|val): 8.0415e-05, 8.0415e-05, 8.0599e-05
Coulomb Cauchy-Schwarz bound (core|val): 5.3564e-05 Eh
Coul+charge (core|val): 6.0871e-05, 9.4071e-06, 9.2763e-06
Coul+charge (val|val): 1.0509e-03, 8.0437e-05, 8.0616e-05
Coul+charge Cauchy-Schwarz bound (core|val): 5.3573e-05 Eh
Coul+domain (core|val): 2.4442e-02, 9.4155e-06, 9.2528e-06
Coul+domain (val|val): 4.9839e-04, 4.9839e-04, 4.9791e-04
Coul+domain Cauchy-Schwarz bound (core|val): 1.3335e-04 Eh
charge constraint, R-S (core|val): 5.1464e-05 Eh
same from multipliers: 5.1464e-05 Eh
multiplier for core: 2.3895e-05 Eh per electron
multiplier for val: -6.0656e-05 Eh per electron
overlap fitted valence charge: 8.006755 electrons
Coulomb fitted valence charge: 8.000352 electrons
overlap largest |(P|residual)| on grid: 2.45e-02 a.u.
Coulomb largest |(P|residual)| on grid: 1.54e-05 a.u.
overlap, lowest eigenvalue of robust matrix: -3.5762e-02 Eh
Coulomb, largest |R-S| over all pairs: 1.8e-15 Eh
t=0.2: change of S 3.5265e-03 Eh, R -6.3142e-07 Eh
t=0.1: change of S 1.7631e-03 Eh, R -1.5785e-07 Eh
growth on doubling t: S 2.0002, R 4.0000
overlap simple error (val|val): -46.1157 kJ/mol
overlap robust error (val|val): 0.2526 kJ/mol
all good
```
